# Absorbed EUV Photons and Shot Noise in a Small Resist Spot: test program

```python
"""
Result under test: a disc of diameter d receiving EUV dose D absorbs on average
    N_abs = a * D * (pi d^2 / 4) / (h c / wavelength)
photons, with relative standard deviation 1/sqrt(N_abs).
For d = 20 nm, D = 30 mJ/cm^2, a = 0.20 and wavelength 13.5 nm this is
about 1280 photons and 2.8 percent.

Symbols: a = absorbed fraction of the incident photons, N_in = mean incident
count, Fano factor = variance / mean of a count. Lengths are in nm, energies in eV.
The program also sizes effects that the simple estimate leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaincc, gammaln
from scipy.stats import binom, nbinom, ncx2, norm, poisson

rng = np.random.default_rng(12345)

# ---------- inputs ----------
wavelength = 13.5            # nm
dose = 30.0                  # mJ/cm^2, mean over the spot
diameter = 20.0              # nm
absorbed_fraction = 0.20
alpha = 5.0e-3               # 1/nm, rough value for an organic resist
acid_yield = 3.0             # acids per absorbed photon, rough
blur = 3.0                   # nm, Gaussian sigma per axis, rough
dose_error = 0.005           # relative dose control error, rough
bandwidth = 0.02             # relative source bandwidth, rough
light_on_time = 50 * 50e-9   # s, 50 pulses of 50 ns, rough

# ---------- main estimate ----------
radius = diameter / 2
photon_energy = const.h * const.c / (wavelength * 1e-9) / const.e
dose_ev = dose * 1e-3 / const.e / 1e14          # eV/nm^2
photon_density = dose_ev / photon_energy        # incident photons per nm^2
area = np.pi * diameter**2 / 4
n_in = photon_density * area
n_abs = absorbed_fraction * n_in
noise = 1 / np.sqrt(n_abs)
thickness = -np.log(1 - absorbed_fraction) / alpha

# Photon energy from the Rydberg energy and the Rydberg wavelength
rydberg_ev = const.physical_constants["Rydberg constant times hc in eV"][0]
energy_check = rydberg_ev / (const.Rydberg * wavelength * 1e-9)
assert abs(energy_check / photon_energy - 1) < 1e-7
assert abs(n_abs - 1280) < 5 and abs(100 * noise - 2.8) < 0.05

# ---------- photon-by-photon simulation of a large field ----------
cells = 50                                      # discs along each side
field = cells * diameter                        # nm
photons_left = int(round(photon_density * field**2))
photons_thrown = photons_left
counts_full = np.zeros(cells**2)
counts_half = np.zeros(cells**2)
absorbed_total = 0
absorbed_top = 0
while photons_left > 0:
    batch = min(photons_left, 2_000_000)
    photons_left -= batch
    depth = rng.exponential(1 / alpha, batch)
    depth = depth[depth < thickness]
    absorbed_total += depth.size
    absorbed_top += np.count_nonzero(depth < thickness / 2)
    x = rng.random(depth.size) * field
    y = rng.random(depth.size) * field
    ix = np.minimum((x / diameter).astype(int), cells - 1)
    iy = np.minimum((y / diameter).astype(int), cells - 1)
    r2 = (x - (ix + 0.5) * diameter)**2 + (y - (iy + 0.5) * diameter)**2
    index = ix * cells + iy
    counts_full += np.bincount(index[r2 < radius**2], minlength=cells**2)
    counts_half += np.bincount(index[r2 < radius**2 / 4], minlength=cells**2)

sim_mean = counts_full.mean()
sim_noise = counts_full.std(ddof=1) / sim_mean
half_mean = counts_half.mean()
half_noise = counts_half.std(ddof=1) / half_mean
top_share = (1 - np.exp(-alpha * thickness / 2)) / absorbed_fraction
# Sampling error of a standard deviation from 2500 discs is 1.4 percent
assert abs(absorbed_total / photons_thrown - absorbed_fraction) < 0.001
assert abs(sim_mean / n_abs - 1) < 0.003
assert abs(sim_noise / noise - 1) < 0.06
assert abs(half_mean / (n_abs / 4) - 1) < 0.006
assert abs(half_noise / (2 * noise) - 1) < 0.06
assert abs(absorbed_top / absorbed_total - top_share) < 0.002

# ---------- thinning law by explicit sums over the incident number ----------
n_values = np.arange(int(n_in) - 1400, int(n_in) + 1401)
k_values = np.arange(int(n_abs) - 500, int(n_abs) + 501)
absorb_table = binom.pmf(k_values[None, :], n_values[:, None], absorbed_fraction)


def mean_and_fano(values, probabilities):
    mean = np.sum(values * probabilities)
    return mean, np.sum((values - mean)**2 * probabilities) / mean


thinned = poisson.pmf(n_values, n_in) @ absorb_table
assert np.max(np.abs(thinned - poisson.pmf(k_values, n_abs))) < 1e-9
mean_poisson, fano_poisson = mean_and_fano(k_values, thinned)
assert abs(mean_poisson / n_abs - 1) < 1e-6 and abs(fano_poisson - 1) < 1e-5

fixed_input = (n_values == int(round(n_in))).astype(float)
mean_fixed, fano_fixed = mean_and_fano(k_values, fixed_input @ absorb_table)
assert abs(fano_fixed - (1 - absorbed_fraction)) < 1e-5
fixed_noise = np.sqrt(fano_fixed / mean_fixed)

# Strongly bunched thermal light: as many modes as mean photons
test_modes = int(round(n_in))
thermal_input = nbinom.pmf(n_values, test_modes, test_modes / (test_modes + n_in))
_, fano_in = mean_and_fano(n_values, thermal_input)
_, fano_thermal = mean_and_fano(k_values, thermal_input @ absorb_table)
assert abs(fano_in - (1 + n_in / test_modes)) < 1e-4
assert abs(fano_thermal - (1 + absorbed_fraction * n_in / test_modes)) < 1e-4

coherence_time = wavelength * 1e-9 / (const.c * bandwidth)
modes = light_on_time / coherence_time
bunching_excess = absorbed_fraction * n_in / modes

# ---------- probability of a large shortfall ----------
shortfall = 0.15
k_limit = int(np.floor((1 - shortfall) * n_abs))
k_low = np.arange(k_limit + 1)
tail = np.sum(np.exp(k_low * np.log(n_abs) - n_abs - gammaln(k_low + 1)))
assert abs(tail / gammaincc(k_limit + 1, n_abs) - 1) < 1e-7
tail_gauss = norm.cdf(-shortfall / noise)
assert tail < tail_gauss

# ---------- image shape: Gaussian image, peak dose D, half maximum at the edge ----------
shape_factor = 1 / (2 * np.log(2))
shape_integral = quad(lambda r: 2**(-(r / radius)**2) * 2 * np.pi * r, 0, radius)[0]
assert abs(shape_integral / area / shape_factor - 1) < 1e-9
n_shape = n_abs * shape_factor
noise_shape = 1 / np.sqrt(n_shape)

# ---------- random acid yield, Poisson spread per absorbed photon ----------
noise_yield = noise * np.sqrt(1 + acid_yield / acid_yield**2)
acid_totals = np.array([rng.poisson(acid_yield, rng.poisson(n_abs)).sum()
                        for _ in range(10000)])
assert abs(acid_totals.std() / acid_totals.mean() / noise_yield - 1) < 0.03

# ---------- electron blur in a uniformly lit field ----------
outer = radius + 5 * blur
r_grid = np.linspace(1e-6, outer, 2001)
weight = ncx2.cdf((radius / blur)**2, 2, (r_grid / blur)**2)
weight_area = np.trapezoid(weight * 2 * np.pi * r_grid, r_grid) \
    if hasattr(np, "trapezoid") else np.trapz(weight * 2 * np.pi * r_grid, r_grid)
weight2_area = np.trapezoid(weight**2 * 2 * np.pi * r_grid, r_grid) \
    if hasattr(np, "trapezoid") else np.trapz(weight**2 * 2 * np.pi * r_grid, r_grid)
assert abs(weight_area / area - 1) < 1e-4
noise_blur = noise * np.sqrt(weight2_area / area)
mean_outer = absorbed_fraction * photon_density * np.pi * outer**2
signals = np.empty(3000)
for trial in range(signals.size):
    r = outer * np.sqrt(rng.random(rng.poisson(mean_outer)))
    signals[trial] = np.interp(r, r_grid, weight).sum()
assert abs(signals.mean() / n_abs - 1) < 0.003
# Sampling error of this standard deviation is 1.3 percent
assert abs(signals.std() / signals.mean() / noise_blur - 1) < 0.055

# ---------- dose control error ----------
noise_dose = np.sqrt(noise**2 + dose_error**2)
varied = rng.poisson(n_abs * (1 + dose_error * rng.standard_normal(1_000_000)))
assert abs(varied.std() / varied.mean() / noise_dose - 1) < 0.005

# ---------- output ----------
print(f"wavelength: {wavelength:.1f} nm")
print(f"photon energy: {photon_energy:.2f} eV")
print(f"dose: {dose:.1f} mJ/cm^2 = {dose_ev:.1f} eV/nm^2")
print(f"incident photon density: {photon_density:.2f} per nm^2")
print(f"spot diameter: {diameter:.1f} nm")
print(f"spot area: {area:.2f} nm^2")
print(f"mean incident photons: {n_in:.0f}")
print(f"absorbed fraction: {absorbed_fraction:.2f}")
print(f"absorption coefficient (rough): {alpha * 1000:.1f} per micrometre")
print(f"film thickness for this absorption: {thickness:.1f} nm")
print(f"mean absorbed photons: {n_abs:.0f}")
print(f"standard deviation of absorbed photons: {np.sqrt(n_abs):.1f}")
print(f"relative shot noise, one sigma: {100 * noise:.2f} percent")
print(f"relative shot noise, three sigma: {300 * noise:.2f} percent")
print(f"noise of incident count: {100 / np.sqrt(n_in):.2f} percent")
print(f"noise if the incident number were fixed: {100 * fixed_noise:.2f} percent")
print(f"simulated discs: {cells**2}")
print(f"simulated mean absorbed photons: {sim_mean:.1f}")
print(f"simulated noise: {100 * sim_noise:.2f} percent")
print(f"10 nm disc, formula: {n_abs / 4:.0f} photons, {200 * noise:.2f} percent")
print(f"10 nm disc, simulated: {half_mean:.1f} photons, {100 * half_noise:.2f} percent")
print(f"shortfall considered: {100 * shortfall:.0f} percent, count at most {k_limit}")
print(f"shortfall probability, Poisson: {tail:.2e}")
print(f"shortfall probability, Gaussian estimate: {tail_gauss:.2e}")
print(f"expected such spots in 1e9, Poisson: {tail * 1e9:.0f}")
print(f"Gaussian image, mean dose over peak dose: {shape_factor:.4f}")
print(f"Gaussian image: {n_shape:.0f} photons, {100 * noise_shape:.2f} percent")
print(f"acid yield (rough): {acid_yield:.1f} per absorbed photon")
print(f"noise of acid count: {100 * noise_yield:.2f} percent")
print(f"electron blur sigma (rough): {blur:.1f} nm")
print(f"photon noise after blur, uniform field: {100 * noise_blur:.2f} percent")
print(f"dose control error (rough): {100 * dose_error:.1f} percent")
print(f"noise with dose control error: {100 * noise_dose:.2f} percent")
print(f"source bandwidth (rough): {100 * bandwidth:.0f} percent")
print(f"light-on time (rough): {light_on_time:.2e} s")
print(f"coherence time: {coherence_time:.2e} s")
print(f"number of modes, one transverse mode: {modes:.2e}")
print(f"relative excess variance from bunching: {bunching_excess:.1e}")
print(f"share absorbed in upper half of film: {100 * top_share:.1f} percent")
print("checks complete")
```

Running it gives:

```
wavelength: 13.5 nm
photon energy: 91.84 eV
dose: 30.0 mJ/cm^2 = 1872.5 eV/nm^2
incident photon density: 20.39 per nm^2
spot diameter: 20.0 nm
spot area: 314.16 nm^2
mean incident photons: 6405
absorbed fraction: 0.20
absorption coefficient (rough): 5.0 per micrometre
film thickness for this absorption: 44.6 nm
mean absorbed photons: 1281
standard deviation of absorbed photons: 35.8
relative shot noise, one sigma: 2.79 percent
relative shot noise, three sigma: 8.38 percent
noise of incident count: 1.25 percent
noise if the incident number were fixed: 2.50 percent
simulated discs: 2500
simulated mean absorbed photons: 1280.2
simulated noise: 2.83 percent
10 nm disc, formula: 320 photons, 5.59 percent
10 nm disc, simulated: 319.9 photons, 5.59 percent
shortfall considered: 15 percent, count at most 1088
shortfall probability, Poisson: 1.71e-08
shortfall probability, Gaussian estimate: 3.96e-08
expected such spots in 1e9, Poisson: 17
Gaussian image, mean dose over peak dose: 0.7213
Gaussian image: 924 photons, 3.29 percent
acid yield (rough): 3.0 per absorbed photon
noise of acid count: 3.23 percent
electron blur sigma (rough): 3.0 nm
photon noise after blur, uniform field: 2.29 percent
dose control error (rough): 0.5 percent
noise with dose control error: 2.84 percent
source bandwidth (rough): 2 percent
light-on time (rough): 2.50e-06 s
coherence time: 2.25e-15 s
number of modes, one transverse mode: 1.11e+09
relative excess variance from bunching: 1.2e-06
share absorbed in upper half of film: 52.8 percent
checks complete
```
